# Largest self-bias of equal rf sheaths from N cosine harmonics: a program that tests the result

```python
"""
Result under test: a discharge with two equal sheaths, driven through a large
blocking capacitor by N cosine harmonics with amplitudes proportional to N-k+1
and summed amplitude A, has self-bias -(N-1)*A/(2N) when bulk and floating
drops are neglected. No other N-harmonic waveform of the same A biases more.

Symbols: wave = applied voltage, bias = dc voltage of powered electrode,
vp, vg = plasma-minus-electrode drops at powered and grounded sheaths,
qt = constant total sheath charge, te = electron temperature as a voltage,
eps = maximum grounded drop / maximum powered drop (1 for equal sheaths).
In the general tests voltages are in units of A.
"""
import numpy as np
from numpy.polynomial import chebyshev
from scipy import constants as const
from scipy.optimize import brentq, linprog, root
from scipy.special import logsumexp, j0


def weights(n):
    k = np.arange(1, n + 1)
    return 2 * (n - k + 1) / (n * (n + 1))


def cosine_sum(amplitudes, x):
    k = np.arange(1, len(amplitudes) + 1)
    return np.cos(np.outer(x, k)) @ amplitudes


def extrema(amplitudes):
    """Extrema of a cosine sum, from critical points in c = cos(x)."""
    series = np.concatenate(([0.0], amplitudes))
    points = [-1.0, 1.0]
    if len(amplitudes) > 1:
        for r in chebyshev.chebroots(chebyshev.chebder(series)):
            if abs(r.imag) < 1e-8 and abs(r.real) <= 1:
                points.append(r.real)
    values = chebyshev.chebval(np.array(points), series)
    return values.max(), values.min()


def flux_balance(wave, te, loss_ratio, cubic=0.0, eps=1.0):
    """Bias and sheath drops from equal mean electron and ion loss at each
    electrode. Sheath collapse is not imposed; it only sets the first guess."""
    def drop(q):
        return q * np.abs(q) * (1 + cubic * np.abs(q)) / (1 + cubic)

    high, low = wave.max(), wave.min()
    q_start = brentq(lambda q: drop(q) - (high - low) / (1 + eps), 0, 3)
    bias_start = -(high + eps * low) / (1 + eps)
    step = np.sqrt(te)

    def state(u):
        qt = q_start + step * u[0]
        bias = bias_start + step * u[1]
        table = np.linspace(-0.3 * qt, 1.3 * qt, 6001)
        net = eps * drop(qt - table) - drop(table)
        qp = np.interp(-(wave + bias), -net, table)
        return bias, drop(qp), eps * drop(qt - qp), drop(qt)

    def mismatch(u):
        _, vp, vg, _ = state(u)
        return [logsumexp(-np.maximum(v, 0) / te) - np.log(len(wave))
                - np.log(loss_ratio) for v in (vp, vg)]

    solution = root(mismatch, [1.2, 0.3])
    assert np.max(np.abs(mismatch(solution.x))) < 1e-5
    result = state(solution.x)
    assert result[1].min() > 0 and result[2].min() > 0
    return result


rng = np.random.default_rng(7)
x = 2 * np.pi * np.arange(8000) / 8000

# Kernel: squared modulus of a geometric sum against the cosine series.
for n in range(1, 9):
    angles = rng.uniform(0, 2 * np.pi, 50)
    square = np.abs(np.exp(1j * np.outer(angles, np.arange(n + 1))).sum(1))**2
    from_wave = 1 + n * cosine_sum(weights(n), angles)
    assert np.allclose(square / (n + 1), from_wave, atol=1e-11)
    nodes = 2 * np.pi * np.arange(1, n + 1) / (n + 1)
    assert np.allclose(cosine_sum(weights(n), nodes), -1 / n, atol=1e-12)

# Extrema and bias for several numbers of harmonics.
print("N, max/A, min/A, bias/A (from computed extrema)")
for n in range(1, 9):
    high, low = extrema(weights(n))
    assert abs(-(high + low) / 2 + (n - 1) / (2 * n)) < 1e-10
    if n <= 6:
        print(f"  {n}  {high:.4f}  {low:.4f}  {-(high + low) / 2:.4f}")

# Argon loss ratio: Bohm ion flux / random electron flux at bulk density.
# The presheath drop of about te/2 is left out of the sheath drops.
ion_mass = 39.95 * const.atomic_mass
loss_ratio = np.exp(-0.5) * np.sqrt(2 * np.pi * const.m_e / ion_mass)

# Particle balance at te/A=1e-5 must give the derived bias within 2%. This is
# not a strict limit te -> 0: at fixed loss ratio and n > 1, electrons that are
# too cold cannot balance the ion loss at a nonnegative powered drop.
for n in (2, 4, 6):
    for cubic in (0.0, 0.5):
        found = flux_balance(cosine_sum(weights(n), x), 1e-5,
                             loss_ratio, cubic)[0]
        assert abs(found / (-(n - 1) / (2 * n)) - 1) < 0.02
        if n == 4:
            print(f"Particle-balance bias/A, N=4, te/A=1e-5, "
                  f"cubic part {cubic}: {found:.5f}")

N = 4
w = weights(N)
wave = cosine_sum(w, x)
errors = []
for te in (1e-3, 1e-4, 1e-5):
    errors.append(flux_balance(wave, te, loss_ratio)[0] + (N - 1) / (2 * N))
    print(f"Bias shift/A from floating drops, te/A={te:.0e}: {errors[-1]:.5f}")
assert errors[0] > 2 * errors[1] > 4 * errors[2] > 0

# Unequal sheaths.
high, low = extrema(w)
unequal = flux_balance(wave, 1e-5, loss_ratio, eps=0.8)[0]
unequal_formula = -(high + 0.8 * low) / 1.8
assert abs(unequal / unequal_formula - 1) < 0.02
print(f"Bias/A at eps=0.8: balance {unequal:.4f}, formula {unequal_formula:.4f}")

# Mean drops for the quadratic law.
v0 = (N + 1) / (2 * N)
mean_square = (2 * N + 1) / (3 * N * (N + 1))
mean_p = (1 + mean_square) / (4 * v0)
mean_g = (1 / N**2 + mean_square) / (4 * v0)
_, cold_p, cold_g, _ = flux_balance(wave, 1e-5, loss_ratio)
assert abs(np.mean(wave**2) - mean_square) < 1e-10
assert abs(cold_p.mean() - mean_p) < 0.006
assert abs(cold_g.mean() - mean_g) < 0.006

# Best cosine amplitudes, found without knowledge of the kernel.
half = np.linspace(0, np.pi, 5001)
table = np.cos(np.outer(half, np.arange(1, N + 1)))
program = linprog(np.r_[np.zeros(N), -1.0],
                  A_ub=np.c_[-table, np.ones(len(half))],
                  b_ub=np.zeros(len(half)),
                  A_eq=[np.r_[np.ones(N), 0.0]], b_eq=[1.0],
                  bounds=[(0, None)] * N + [(None, None)])
assert program.success
# The tolerance covers the finite spacing of the phase grid.
assert np.allclose(program.x[:N], w, atol=2e-3)
print("Best amplitudes/A by linear program:", np.round(program.x[:N], 3))

# Random amplitudes and phases, half of them close to the optimum.
count = 4000
amps = rng.dirichlet(np.ones(N), count)
phases = rng.uniform(0, 2 * np.pi, (count, N))
near = count // 2
amps[:near] = np.abs(w * (1 + 0.1 * rng.standard_normal((near, N))))
amps /= amps.sum(axis=1, keepdims=True)
phases[:near] = 0.1 * rng.standard_normal((near, N))
grid = 2 * np.pi * np.arange(720) / 720
trial = np.zeros((count, len(grid)))
for k in range(1, N + 1):
    trial += amps[:, k-1:k] * np.cos(k * grid + phases[:, k-1:k])
tops, bottoms = trial.max(axis=1), trial.min(axis=1)
assert np.all(tops <= -N * bottoms + 1e-12)
best_random = np.max(np.abs(tops + bottoms) / 2)
assert best_random <= (N - 1) / (2 * N) + 1e-12
print(f"Largest |bias|/A in {count} random waveforms: {best_random:.4f}")
flat_high, flat_low = extrema(np.ones(N) / N)
print(f"Bias/A with four equal amplitudes: {-(flat_high + flat_low) / 2:.4f}")

# Worked example: argon, rough typical etch-type conditions, with the ions
# taken as uniform and the sheaths as equal. In a real discharge the unequal
# mean drops accelerate the ions differently and make the sheaths strongly
# unequal: with equal ion flux into both, the bias is roughly -220 to -240 V.
A = 400.0
frequency = 13.56e6
omega = 2 * np.pi * frequency
te_volt = 3.0
pressure_mtorr = 10.0
gas_temperature = 300.0
bulk_length = 0.025
electrode_radius = 0.05
bulk_density = 1e16
sheath_density = 3e15
momentum_rate = 1e-13
ion_cross_section = 1e-18

bias = -A * (high + low) / 2
print(f"Example: N={N}, A={A:.0f} V, fundamental {frequency / 1e6:.2f} MHz")
print("Harmonic amplitudes (V):", np.round(A * w, 2))
print(f"Applied maximum {A * high:.1f} V, minimum {A * low:.1f} V")
print(f"Ideal self-bias: {bias:.2f} V = {bias / 1e3:.4f} kV")
times = np.arange(1, N + 1) / ((N + 1) * frequency) * 1e9
print(f"Rf period: {1e9 / frequency:.2f} ns; powered collapse at 0 ns")
print("Grounded collapse times (ns):", np.round(times, 2))
print(f"Maximum drop of each sheath: {A * v0:.1f} V")
print(f"Mean drops: powered {A * mean_p:.1f} V, grounded {A * mean_g:.1f} V")

# Floating drops for the example, with constant qt. Its variation within a
# period would make the bias about 2 to 8 V less negative.
warm, vp, vg, warm_v0 = flux_balance(wave, te_volt / A, loss_ratio)
shift = A * warm - bias
residual_p, residual_g = A * vp.min(), A * vg.min()
shift_formula = np.sqrt(A * warm_v0) * (np.sqrt(residual_g)
                                       - np.sqrt(residual_p))
assert abs(shift - shift_formula) < 0.02
assert residual_g > residual_p and shift > 0
print(f"Electron temperature: {te_volt:.1f} eV; "
      f"ion/electron loss ratio {loss_ratio:.5f}")
print(f"Residual drops: powered {residual_p:.2f} V, grounded {residual_g:.2f} V")
print(f"Self-consistent f(Q_t): {A * warm_v0:.1f} V")
print(f"Equal-sheath bias with floating drops: {A * warm:.1f} V (shift {shift:.1f} V)")

# Bulk drop, to first order in the current of the ideal model.
charge = np.sqrt(2 * const.e * sheath_density * const.epsilon_0 * A * v0)
thickness = charge / (const.e * sheath_density)
gas_density = (pressure_mtorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
collision_rate = momentum_rate * gas_density
k = np.arange(1, N + 1)
slope = -omega * np.sin(np.outer(x, k)) @ (k * w)
curvature = -omega**2 * np.cos(np.outer(x, k)) @ (k**2 * w)
current = charge * slope / (2 * v0)
current_rate = charge * curvature / (2 * v0)
factor = bulk_length * const.m_e / (bulk_density * const.e**2)
inertia = factor * current_rate
resistive = factor * collision_rate * current
remaining = A * wave - inertia - resistive
bulk_shift = -(remaining.max() + remaining.min()) / 2 - bias
print(f"Densities (cm^-3): bulk {bulk_density / 1e6:.1e}, "
      f"sheath {sheath_density / 1e6:.1e}")
print(f"Bulk length {bulk_length * 1e3:.0f} mm, pressure "
      f"{pressure_mtorr:.0f} mTorr, gas {gas_temperature:.0f} K")
print(f"Maximum sheath thickness for uniform ions: {thickness * 1e3:.2f} mm")
print(f"Electron collision rate: {collision_rate:.2e} 1/s")
print(f"Peak bulk drops: inertia {np.abs(inertia).max():.2f} V, "
      f"resistance {np.abs(resistive).max():.2f} V")
print(f"Bias shift from bulk drop: {bulk_shift:.2f} V")

# Sensitivity to sheath inequality (the eps values are not an estimate of its
# size), and remaining scales.
for eps in (0.9, 1.1):
    changed = -A * (high + eps * low) / (1 + eps)
    print(f"Bias at eps={eps:.1f}: {changed:.1f} V "
          f"(shift {changed - bias:.1f} V)")
ion_frequency = np.sqrt(sheath_density * const.e**2
                        / (const.epsilon_0 * ion_mass))
print(f"Ion plasma frequency / drive frequency: {ion_frequency / omega:.3f}")
free_path = 1 / (gas_density * ion_cross_section)
print(f"Ion mean free path at low energy: {free_path * 1e3:.2f} mm")
wave_number = (N * omega / const.c
               * np.sqrt((bulk_length + thickness) / thickness))
nonuniformity = 1 - j0(wave_number * electrode_radius)
print(f"Centre-to-edge voltage fall, harmonic {N}, radius "
      f"{electrode_radius * 1e3:.0f} mm: {100 * nonuniformity:.2f} %")

print("done: every assertion held")
```

It prints:

```
N, max/A, min/A, bias/A (from computed extrema)
  1  1.0000  -1.0000  -0.0000
  2  1.0000  -0.5000  -0.2500
  3  1.0000  -0.3333  -0.3333
  4  1.0000  -0.2500  -0.3750
  5  1.0000  -0.2000  -0.4000
  6  1.0000  -0.1667  -0.4167
Particle-balance bias/A, N=4, te/A=1e-5, cubic part 0.0: -0.37286
Particle-balance bias/A, N=4, te/A=1e-5, cubic part 0.5: -0.37223
Bias shift/A from floating drops, te/A=1e-03: 0.01760
Bias shift/A from floating drops, te/A=1e-04: 0.00590
Bias shift/A from floating drops, te/A=1e-05: 0.00214
Bias/A at eps=0.8: balance -0.4418, formula -0.4444
Best amplitudes/A by linear program: [0.4 0.3 0.2 0.1]
Largest |bias|/A in 4000 random waveforms: 0.3716
Bias/A with four equal amplitudes: -0.3101
Example: N=4, A=400 V, fundamental 13.56 MHz
Harmonic amplitudes (V): [160. 120.  80.  40.]
Applied maximum 400.0 V, minimum -100.0 V
Ideal self-bias: -150.00 V = -0.1500 kV
Rf period: 73.75 ns; powered collapse at 0 ns
Grounded collapse times (ns): [14.75 29.5  44.25 59.  ]
Maximum drop of each sheath: 250.0 V
Mean drops: powered 184.0 V, grounded 34.0 V
Electron temperature: 3.0 eV; ion/electron loss ratio 0.00563
Residual drops: powered 5.94 V, grounded 12.37 V
Self-consistent f(Q_t): 363.5 V
Equal-sheath bias with floating drops: -129.4 V (shift 20.6 V)
Densities (cm^-3): bulk 1.0e+10, sheath 3.0e+09
Bulk length 25 mm, pressure 10 mTorr, gas 300 K
Maximum sheath thickness for uniform ions: 3.03 mm
Electron collision rate: 3.22e+07 1/s
Peak bulk drops: inertia 3.76 V, resistance 0.47 V
Bias shift from bulk drop: -1.19 V
Bias at eps=0.9: -163.2 V (shift -13.2 V)
Bias at eps=1.1: -138.1 V (shift 11.9 V)
Ion plasma frequency / drive frequency: 0.134
Ion mean free path at low energy: 3.11 mm
Centre-to-edge voltage fall, harmonic 4, radius 50 mm: 0.74 %
done: every assertion held
```
